# Cooper pairing from dynamical screening in the electron gas, and vertex corrections: test program

```python
# Cooper-channel pseudopotential mu* of the 3D electron gas (s-wave singlet, T -> 0).
# Tested: W_RPA(q,i nu) > 0 and rises with nu; dynamic RPA gives mu* < 0 at low density, static W gives
# mu* > 0; Kukkonen-Overhauser (KO) vertices raise mu* and suppress Tc.
# Units kF, EF. xi=k^2-1, w=N_F*W (N_F per spin), k2=kappa^2=4 alpha rs/pi, chi0=-2 N_F L, wp^2=4 k2/3.
# Gamma = wbar - int_{|w'|>wc} dw'/2pi int 2k'^2 dk' wbar |G|^2 Gamma, G from G0W0,
# mu*(wc)=Gamma(kF,0)/(Z c), c=1+dReSigma/dxi, Tc=(2e^gamma/pi) wc exp(1/mu*). Fp,Fm=2 N_F f_xc(+,-).
import numpy as np
from numpy.polynomial.legendre import leggauss
from scipy.interpolate import CubicSpline
from scipy.integrate import quad
from scipy.linalg import lu_factor, lu_solve, eigh
from scipy.optimize import brentq
from scipy.constants import physical_constants as pc
from pyscf.dft import libxc
pi = np.pi
alpha = (4/(9*pi))**(1/3)
BCS = 2*np.exp(np.euler_gamma)/pi
HK = pc['hartree-kelvin relationship'][0]
kap2 = lambda rs: 4*alpha*rs/pi

def lind(q, nu):
    z, u = np.broadcast_arrays(np.asarray(q, float)/2, np.abs(nu)/(2*np.asarray(q, float)))
    z = np.atleast_1d(z); u = np.atleast_1d(u)
    out = np.empty(z.shape); big = z*z+u*u > 9
    a, b = z[~big], u[~big]
    out[~big] = (0.5+(1-a*a+b*b)/(8*a)*np.log1p(4*a/((a-1)**2+b*b+1e-300))
                 - b/2*(np.arctan2(1+a, b)+np.arctan2(1-a, b)))
    s = 1/(z[big]+1j*u[big]); s2 = s*s; acc = np.zeros(s.shape)
    for n in range(18):
        acc += s.real/((2*n+1)*(2*n+3)); s = s*s2
    out[big] = acc/z[big]
    return out

def loggauss(edges, n):
    g, w = leggauss(n); e = np.log(np.asarray(edges, float))
    h = np.diff(e)[:, None]/2; x = np.exp(e[:-1, None]+h*(g+1))
    return x.ravel(), (x*h*w).ravel()

def tail(a, n):
    g, w = leggauss(n); t = (g+1)[::-1]/2
    return a/t, a*w[::-1]/2/t**2

def fxc_pm(rs, xc='LDA_X,LDA_C_PW'):
    n = 3/(4*pi*rs**3); N0 = 1/(alpha*rs*pi**2)
    f = np.asarray(libxc.eval_xc(xc, (np.array([n/2]), np.array([n/2])), spin=1, deriv=2)[2][0]).ravel()
    def E(nn, m):
        return nn*float(np.ravel(libxc.eval_xc(xc, (np.array([(nn+m)/2]), np.array([(nn-m)/2])),
                                               spin=1, deriv=1)[0])[0])
    h = 2e-3*n
    fd = np.array([E(n+h, 0)-2*E(n, 0)+E(n-h, 0), E(n, h)-2*E(n, 0)+E(n, -h)])/h**2*N0
    F = np.array([f[0]+f[1], f[0]-f[1]])/2*N0
    assert np.allclose(F, fd, rtol=1e-4)
    return F

def shape(F0, q, k2, model):
    return F0/np.sqrt(1+(q/2)**4) if model == 'A' else F0/(1+2*abs(F0)*q*q/k2)

def wint(kind, q, nu, L, rs, F=None):
    k2 = kap2(rs); wp2 = 4*k2/3
    if kind == 'rpa': return k2/(2*(q*q+k2*L))
    if kind == 'static': return k2/(2*(q*q+k2*lind(q, 0.0)))+0*L
    if kind == 'pole':
        d = wp2*q*q/(k2*lind(q, 0.0))
        return k2/(2*q*q)*(nu*nu+d)/(nu*nu+wp2+d)
    Fp, Fm = shape(F[0], q, k2, kind[-1]), shape(F[1], q, k2, kind[-1])
    U = k2+Fp*q*q
    w = 0.5*(U/(q*q+U*L)-Fp)
    return w if kind[:2] == 'ch' else w+1.5*Fm*Fm*L/(1+Fm*L)

class Grid:
    def __init__(s, n):
        g, gw = leggauss(n); e = [0, 2e-4, 1.5e-3, 1e-2, .06, .25]
        mk = lambda sg, ed: [(sg, a, b, 0 < a < .2) for a, b in zip(ed[:-1], ed[1:])]
        lo = mk(-1, e+[.6, 1.])[::-1]; pan = lo+mk(1, e+[.7, 1.6, 3.5, 8.])
        def xm(p, t):
            sg, a, b, lg = p
            return sg*(a*np.exp(np.log(b/a)*(t+1)/2) if lg else a+(b-a)*(t+1)/2)
        jac = lambda p, t: np.abs(xm(p, t))*np.log(p[2]/p[1])/2 if p[3] else (p[2]-p[1])/2+0*t
        x = np.append(np.concatenate([xm(p, g) for p in pan]), 0.)      # last node: kF, zero weight
        J = np.append(np.concatenate([jac(p, g) for p in pan]), 0.)
        wk = J*np.append(np.tile(gw, len(pan)), 0.)
        N = len(x); k = 1+x; Lw = np.zeros((N, N))
        t, tw = leggauss(20); t = (t+1)/2; tw = tw/2
        for i in range(N):   # weights for int ln((k+k')/|k-k'|) f(k') dk', product rule near k
            pi_ = i//n if i < N-1 else len(lo)-0.5
            for ip, p in enumerate(pan):
                js = slice(ip*n, ip*n+n)
                if abs(ip-pi_) > 1:
                    Lw[i, js] = wk[js]*np.log((2+x[i]+x[js])/np.abs(x[i]-x[js])); continue
                if ip == pi_: s0 = g[i % n]
                else: s0 = -1. if abs(xm(p, -1.)-x[i]) < abs(xm(p, 1.)-x[i]) else 1.
                for end in (-1., 1.):
                    if abs(end-s0) < 1e-12: continue
                    ss = s0+(end-s0)*t**3; xs = xm(p, ss)
                    lw = abs(end-s0)*3*t*t*tw*np.log((2+x[i]+xs)/np.abs(x[i]-xs))
                    for j in range(n):
                        l = np.prod([(ss-g[m])/(g[j]-g[m]) for m in range(n) if m != j], axis=0)
                        Lw[i, ip*n+j] += J[ip*n+j]*np.sum(lw*l)
        q = np.concatenate([np.geomspace(1e-6, .4, 42)[:-1], np.linspace(.4, 3, 53)[:-1], np.geomspace(3, 19, 22)])
        S = CubicSpline(np.log(q), np.eye(len(q))).antiderivative()
        rat = k[None, :]/k[:, None]
        M = S(np.log(k[:, None]+k[None, :]))-S(np.log(np.maximum(np.abs(x[:, None]-x[None, :]), q[0])))
        s.M = (M*(rat*wk[None, :])[:, :, None]).reshape(N*N, -1); s.Lw = Lw*rat
        o1, w1 = loggauss([1e-3, 1e-2, .1, .3, .7, 1.3, 2.2, 3.5, 5.5, 9, 15], n); o2, w2 = tail(15., n)
        s.om = np.concatenate([[0.], o1, o2]); s.wom = np.concatenate([[0.], w1, w2])
        s.nm = np.abs(s.om[:, None]-s.om[None, :]).reshape(1, -1); s.np_ = (s.om[:, None]+s.om[None, :]).reshape(1, -1)
        s.q = q[:, None]; s.Lm = lind(s.q, s.nm); s.Lp = lind(s.q, s.np_)
        s.x, s.k, s.wk, s.N, s.xi = x, k, wk, N, x*(2+x)
        sig = 1/(1e-6+s.xi**2); s.sig = sig/np.sum(2*wk*k*k*sig)     # external leg smeared over 1e-3 EF
    def T(s, kind, rs, F=None, sgn=1):
        k2 = kap2(rs); bf = lambda nu: (0. if kind == 'static' else k2/2)*nu*nu/(nu*nu+4*k2/3)
        b = bf(s.nm)+sgn*bf(s.np_); W = len(s.om)
        y = s.q**2*(wint(kind, s.q, s.nm, s.Lm, rs, F)+sgn*wint(kind, s.q, s.np_, s.Lp, rs, F))-b
        T = (s.M@y).reshape(s.N, s.N, W, W)
        T += s.Lw[:, :, None, None]*b.reshape(1, 1, W, W)
        return T
    def selfen(s, rs, Ts):
        den = s.om[None, :]**2+s.xi[:, None]**2+1e-300
        Im = np.einsum('ijmn,jn->im', s.T('rpa', rs, sgn=-1), s.wom*s.om/den)/(2*pi)
        gr = s.wom*s.xi[:, None]/den; gr[:, 0] = np.sign(s.xi)*np.arctan2(1e-3, np.abs(s.xi))
        Re = np.einsum('ijmn,jn->im', Ts, gr)/(2*pi)-(Ts[:, :, 0, 0]/2@(gr.sum(1)/pi+(s.x < 0)))[:, None]
        s.chi = Re-Re[-1, 0]
        s.P = 1/((s.om-Im)**2+(s.xi[:, None]+s.chi)**2+1e-300)
        a, b = np.argmin(abs(s.x-3e-4)), np.argmin(abs(s.x+3e-4))
        s.Z = 1-Im[-1, 1]/s.om[1]; s.c = 1+(s.chi[a, 0]-s.chi[b, 0])/(s.xi[a]-s.xi[b])
    def mu(s, Ts, wc):
        a = int(np.searchsorted(s.om, wc)); Pw = s.P[:, a:]*s.wom[a:]/(2*pi); n = Pw.size
        src = np.einsum('ijm,j->im', Ts[:, :, :, 0], s.sig)/2
        A = (Ts[:, :, a:, a:].transpose(0, 2, 1, 3)*Pw[None, None]).reshape(n, n)+np.eye(n)
        lu, pv = lu_factor(A)
        s.det = np.prod(np.sign(np.diag(lu)))*(-1)**int(np.sum(pv != np.arange(n)))
        s.G = lu_solve((lu, pv), src[:, a:].ravel()).reshape(Pw.shape); s.a = a; s.fs = src[-1, 0]
        return (src[-1, 0]-np.sum(Ts[-1, :, 0, a:]*Pw*s.G))/(s.Z*s.c)

rs = 5.0; k2 = kap2(rs); wp = np.sqrt(4*k2/3); EF = 1/(2*(alpha*rs)**2)
# Lindhard function against its momentum-space definition
g, gw = leggauss(200); kk = (g+1)[:, None]/2
for q, nu in [(.7, .5), (2.5, 1.), (.1, 3.), (8., 2.)]:
    D = q*q+2*kk*q*g[None, :]
    assert abs(np.sum(gw[:, None]*gw*kk*kk*D/(D*D+nu*nu))/lind(q, nu)[0]-1) < 1e-6
# spectral representation from the real-axis response, at a q with no undamped plasmon
def imw(o, q):
    f = lambda s: (1-s*s)*np.log((s+1)/(s-1)); u = o/(2*q)+1e-10j
    return (k2/(2*(q*q+k2*(0.5+(f(q/2+u)+f(q/2-u))/(4*q))))).imag
assert all(imw(o, 1.5) < 0 for o in np.linspace(.01, 5.2, 200))
for nu in (.3, 2., 6.):
    I = quad(lambda o: o*imw(o, 1.5)/(o*o+nu*nu), 0, 5.25, points=[.75, 4.5, 5.], limit=400)[0]
    assert abs(k2/4.5+2/pi*I-wint('rpa', 1.5, nu, lind(1.5, nu), rs)[0]) < 2e-4
qq = np.geomspace(.01, 10, 60)[:, None]; nn = np.append(0, np.geomspace(1e-3, 100, 60))[None, :]
wg = wint('rpa', qq, nn, lind(qq, nn), rs)
assert wg.min() > 0 and np.all(np.diff(wg, axis=1) > 0) and np.all(wg < k2/(2*qq*qq))
# vertices: exchange limit, 2x2 spin response projected on the singlet, long-wave limit
assert np.allclose(fxc_pm(rs, 'LDA_X,'), -alpha*rs/pi, rtol=1e-6)
F = fxc_pm(rs)
sg = [np.array([[0, 1], [1, 0]]), np.array([[0, -1j], [1j, 0]]), np.diag([1, -1])]
ss12 = sum(np.kron(a, a) for a in sg); sing = np.array([0, 1, -1, 0])/np.sqrt(2)
for q, nu in [(.5, 0.), (1.3, .8), (2.6, 2.)]:
    L = lind(q, nu)[0]; fp, fm = shape(F[0], q, k2, 'A'), shape(F[1], q, k2, 'A'); v = k2/q**2
    U = v+np.array([[fp+fm, fp-fm], [fp-fm, fp+fm]])
    Wm = v+U@np.linalg.solve(np.eye(2)+L/2*U, -L/2*U)
    V = (Wm[0, 0]+Wm[0, 1])/2*np.eye(4)+(Wm[0, 0]-Wm[0, 1])/2*ss12
    assert abs((sing@V@sing).real/2-wint('koA', q, nu, L, rs, F)) < 1e-10
assert abs(1e-6*wint('koA', 1e-3, 1., lind(1e-3, 1.), rs, F)[0]-k2/2/(1+wp**2)) < 1e-5
# frequency-only models
def mu_cut(w, P, o, wt):
    c = P(o)*wt/(2*pi); K = w(o[:, None], o[None, :])+w(o[:, None], -o[None, :])
    G = np.linalg.solve(np.eye(len(o))+K*c, w(o, 0*o))
    return w(0., 0.)-np.sum((w(0*o, o)+w(0*o, -o))*c*G)
m0, lam, Om = 1.0, 0.6, 0.1
step = lambda a, b: m0-lam*(np.abs(a) < Om)*(np.abs(b) < Om)
gs = m0/(1+m0*np.log(1/Om))-lam
mus = mu_cut(step, lambda o: pi/o, *loggauss([.02, Om, 1.], 10))
assert gs < 0 < m0-lam and abs(1/mus-1/gs-np.log(Om/.02)) < 1e-9
lor = lambda a, b: m0-lam*Om**2/(Om**2+(a-b)**2); Pb = lambda o: 2*np.arctan(1/o)/o
o1, w1 = loggauss(np.geomspace(1e-5, 12, 80), 6); o2, w2 = tail(12., 6)
Tpred = BCS*1e-5*np.exp(1/mu_cut(lor, Pb, np.append(o1, o2), np.append(w1, w2)))
def mats(T):
    o2, w2 = tail(2*pi*T*500, 10); o = np.append((2*np.arange(500)+1)*pi*T, o2)
    c = np.sqrt(Pb(o)*np.append(np.full(500, 2*pi*T), w2)/(2*pi))
    K = lor(o[:, None], o[None, :])+lor(o[:, None], -o[None, :])
    return eigh(c[:, None]*K*c, eigvals_only=True, subset_by_index=[0, 0])[0]+1
Tm = brentq(mats, Tpred/2, Tpred*2, rtol=1e-5, xtol=1e-9)
assert abs(Tm/Tpred-1) < 0.03
print(f"models (units E): mu={m0}, lambda={lam}, Omega={Om}, mu-lambda={m0-lam:.2f}")
print(f"two-step: mu/(1+mu ln(E/Om))={gs+lam:.4f}, g={gs:.4f}, mu*(wc=0.02)={mus:.4f}")
print(f"Lorentz model Tc: cutoff formula {Tpred:.5f} E, Matsubara {Tm:.5f} E; 2e^g/pi={BCS:.4f}")
# electron gas: log weights against the Fock self-energy
Gd = Grid(3); kn = Gd.k[:-1]
assert np.max(abs((Gd.Lw@(1.*(Gd.x < 0)))[:-1]-1-(1-kn*kn)/(2*kn)*np.log(abs((1+kn)/(1-kn))))) < 5e-3
print("scan, wc=0.1 EF:  rs  wp/EF   Z     m*/m   Fp     Fm     mu*RPA  mu*KO-A")
scan = {}
for r in (1., 2., 3., 4., 5.):
    Fr = fxc_pm(r); Tr = Gd.T('rpa', r); Gd.selfen(r, Tr)
    b_ = Gd.mu(Gd.T('koA', r, Fr), .1); assert Gd.det > 0
    fsA = Gd.fs
    a_ = Gd.mu(Tr, .1); assert Gd.det > 0 and b_ > a_
    scan[r] = (a_, b_)
    print(f"   {r:.0f}  {np.sqrt(4*kap2(r)/3):.3f} {Gd.Z:.3f} {Gd.Z/Gd.c:.3f} {Fr[0]:.3f} {Fr[1]:.3f} {a_:+.4f} {b_:+.4f}")
assert scan[1.][0] > 0 > scan[5.][0]
rl = sorted(scan)
for a, b in zip(rl[:-1], rl[1:]):
    if scan[a][0] > 0 >= scan[b][0]:
        print(f"RPA sign change (linear interpolation): rs = {a+scan[a][0]/(scan[a][0]-scan[b][0]):.2f}")
mR, mA = scan[5.]; fsR = Gd.fs
i1 = np.argmin(abs(Gd.x-.122)); m1 = np.argmin(abs(Gd.om-2.8)); Ghi = Gd.G[i1, m1-Gd.a]
assert Ghi > 0          # sign change between low and high frequency
wb = lambda kind, ka, kb, nu: quad(lambda q: q*float(wint(kind, q, nu, lind(q, nu), rs, F)[0]),
                                   max(abs(ka-kb), 1e-9), ka+kb, limit=200)[0]/(2*ka*kb)
assert abs(fsR-wb('rpa', 1, 1, 0.)) < 5e-3 and abs(fsA-wb('koA', 1, 1, 0.)) < 8e-3
i2 = np.argmin(abs(Gd.x-.475)); j2 = np.argmin(abs(Gd.x+.425))
assert abs(Tr[i2, j2, m1, 0]/(4*Gd.wk[j2]*Gd.k[j2]**2)/wb('rpa', Gd.k[i2], Gd.k[j2], Gd.om[m1])-1) < 1e-3
# self-energy against (q,Omega) quadrature with analytic angular integral
O, wO = loggauss(np.geomspace(1e-6, 1e4, 31), 5); O = O[None, :]
def qgrid(k):
    e = list(np.geomspace(1e-4, 1, 9))+[1.5, 2, 3, 4, 8, 20, 60]
    e += [c+d for c in (abs(k-1), k+1) for d in (0, .1, -.1, .01, -.01, .001, -.001)]
    q, w = loggauss(np.unique(np.round([x for x in e if x > 5e-5], 9)), 6)
    return q[:, None], w[:, None]
q, wq = qgrid(1.); h = 1e-4*O
dw = (wint('rpa', q, O+h, lind(q, O+h), rs)-wint('rpa', q, O-h, lind(q, O-h), rs))/(2*h)
Zi = 1+np.sum(wq*wO*2*q*q*dw*(np.arctan((q*q+2*q)/O)-np.arctan((q*q-2*q)/O))/(4*q))/pi
assert abs(Zi/Gd.Z-1) < 0.02
def reS(k):
    q, wq = qgrid(k); L = lind(q, O)
    lg = np.log((O*O+((k+q)**2-1)**2)/(O*O+((k-q)**2-1)**2))
    x = 1+((1-k*k)/(2*k)*np.log(abs((1+k)/(1-k))) if k != 1 else 0)
    return -k2/2*x-np.sum(wq*wO*k2*k2*L/(q*q+k2*L)*lg/(8*k*q))/pi
chi_i = reS(Gd.k[i2])-reS(1.)
assert abs(chi_i-Gd.chi[i2, 0]) < 0.02
# logarithmic law, controls, vertex variants, convergence
m2, m3 = Gd.mu(Tr, 1e-2), Gd.mu(Tr, 1e-3)
assert abs((1/m3-1/m2)/np.log(10)-1) < 0.05
res = {}
for kind in ('static', 'pole', 'chA', 'koB'):
    res[kind] = (Gd.mu(Gd.T(kind, rs, F), .1), Gd.fs); assert Gd.det > 0
mS, mP, mC, mB = (res[x][0] for x in ('static', 'pole', 'chA', 'koB'))
assert mS > 0 and abs(mP-mR) < 0.5*(mS-mR) and mR < mC < mA and mR < mB
for m in (mA, mB):
    assert m > 0 or 1/m < 1/mR-np.log(10)
del Tr
G4 = Grid(4); T4 = G4.T('rpa', rs); G4.selfen(rs, T4); mf = G4.mu(T4, .1)
assert abs(mf-mR) < 0.015
print(f"example rs={rs}: kF={1/(alpha*rs):.4f} 1/bohr, EF={EF:.5f} Ha = {EF*HK:.0f} K")
print(f"kappa^2={k2:.4f} kF^2, wp={wp:.4f} EF = {wp*EF:.5f} Ha")
print(f"exchange-only F = {-alpha*rs/pi:.4f}; LDA Fp={F[0]:.4f}, Fm={F[1]:.4f}")
print(f"1-G+ at q=kF: A {1+shape(F[0],1.,k2,'A')/k2:.3f}, B {1+shape(F[0],1.,k2,'B')/k2:.3f}")
print(f"Z grid {Gd.Z:.4f}, Z quadrature {Zi:.4f}, c={Gd.c:.4f}, 1/(Zc)={1/(Gd.Z*Gd.c):.4f}")
print(f"chi(k={Gd.k[i2]:.3f} kF,0): grid {Gd.chi[i2,0]:.4f} EF, quadrature {chi_i:.4f} EF")
ka = Gd.k[i1]
print(f"wbar RPA(kF,{ka:.3f}kF): nu=0 {wb('rpa',1,ka,0.):.3f}, wp {wb('rpa',1,ka,wp):.3f}, 1000EF {wb('rpa',1,ka,1e3):.3f}")
print(f"static FS average: RPA {fsR:.4f}, charge A {res['chA'][1]:.4f}, KO-A {fsA:.4f}, KO-B {res['koB'][1]:.4f}")
print(f"Gamma(kF,0)={mR*Gd.Z*Gd.c:+.4f}, Gamma({ka:.3f}kF,{Gd.om[m1]:.2f}EF)={Ghi:+.4f}")
print(f"mu*(0.1EF): static {mS:+.4f}, plasmon pole {mP:+.4f}, RPA {mR:+.4f}")
print(f"mu*(0.1EF): charge vertex A {mC:+.4f}, KO-A {mA:+.4f}, KO-B {mB:+.4f}")
print(f"mu* RPA on finer grid {mf:+.4f}")
print(f"1/mu* RPA: wc=0.1 {1/mR:.3f}, 0.01 {1/m2:.3f}, 0.001 {1/m3:.3f}; ln10={np.log(10):.3f}")
Tc = BCS*1e-3*np.exp(1/m3)
print(f"Tc RPA (wc=0.001): {Tc:.2e} EF = {Tc*EF:.2e} Ha = {Tc*EF*HK:.3g} K")
for nm, m in (('RPA', mR), ('RPA fine', mf), ('charge A', mC), ('KO-A', mA), ('KO-B', mB)):
    if m < 0: print(f"Tc {nm} (wc=0.1): log10(Tc/K) = {np.log10(BCS*.1*EF*HK)+1/(m*np.log(10)):.2f}")
    else: print(f"Tc {nm}: mu* > 0, no s-wave instability")
print("all assertions hold")
```

It prints:

```
models (units E): mu=1.0, lambda=0.6, Omega=0.1, mu-lambda=0.40
two-step: mu/(1+mu ln(E/Om))=0.3028, g=-0.2972, mu*(wc=0.02)=-0.5697
Lorentz model Tc: cutoff formula 0.00058 E, Matsubara 0.00058 E; 2e^g/pi=1.1339
scan, wc=0.1 EF:  rs  wp/EF   Z     m*/m   Fp     Fm     mu*RPA  mu*KO-A
   1  0.941 1.163 0.972 -0.172 -0.133 +0.0465 +0.0717
   2  1.330 1.308 0.993 -0.355 -0.230 +0.0090 +0.0686
   3  1.629 1.443 1.017 -0.546 -0.307 -0.0332 +0.0628
   4  1.881 1.570 1.038 -0.744 -0.369 -0.0748 +0.0578
   5  2.103 1.691 1.058 -0.948 -0.420 -0.1151 +0.0539
RPA sign change (linear interpolation): rs = 2.21
example rs=5.0: kF=0.3838 1/bohr, EF=0.07366 Ha = 23261 K
kappa^2=3.3172 kF^2, wp=2.1031 EF = 0.15492 Ha
exchange-only F = -0.8293; LDA Fp=-0.9483, Fm=-0.4198
1-G+ at q=kF: A 0.723, B 0.818
Z grid 1.6909, Z quadrature 1.6912, c=1.5988, 1/(Zc)=0.3699
chi(k=1.475 kF,0): grid 0.5451 EF, quadrature 0.5485 EF
wbar RPA(kF,1.122kF): nu=0 0.358, wp 1.227, 1000EF 2.107
static FS average: RPA 0.3666, charge A 0.6782, KO-A 0.9350, KO-B 0.7279
Gamma(kF,0)=-0.3111, Gamma(1.122kF,2.77EF)=+0.9811
mu*(0.1EF): static +0.0816, plasmon pole -0.1107, RPA -0.1151
mu*(0.1EF): charge vertex A -0.0232, KO-A +0.0539, KO-B -0.0001
mu* RPA on finer grid -0.1157
1/mu* RPA: wc=0.1 -8.691, 0.01 -6.817, 0.001 -4.564; ln10=2.303
Tc RPA (wc=0.001): 1.18e-05 EF = 8.70e-07 Ha = 0.275 K
Tc RPA (wc=0.1): log10(Tc/K) = -0.35
Tc RPA fine (wc=0.1): log10(Tc/K) = -0.33
Tc charge A (wc=0.1): log10(Tc/K) = -15.28
Tc KO-A: mu* > 0, no s-wave instability
Tc KO-B (wc=0.1): log10(Tc/K) = -5454.05
all assertions hold
```
